# Soliton lattice and lock-in of a cycloid

A cycloid turns at a uniform rate if no direction in its plane is preferred. An anisotropy or a magnetic field prefers some directions, deforms the rotation into a lattice of solitons and, at a threshold, unwinds it. This page derives the shape of the lattice, its spacing and the threshold, and applies them to a model of the BiFeO$_3$ cycloid.

## Premises and conventions

The state is described by one angle $\phi(x)$, continuous and piecewise differentiable, in a sample of length $L\to\infty$. The energy per volume is

$$f=\tfrac12K(\phi'-q_0)^2+U(\phi),\qquad U(\phi)=V(1-\cos n\phi),$$

with constants $K>0$, $V>0$, a positive integer $n$, and $q_0>0$, which fixes the direction of $x$. For $V=0$ the minimum is $\phi'=q_0$. The potential has minima at the multiples of $2\pi/n$. We seek the lowest mean energy $\bar f=\frac1L\int_0^L f\,dx$, with free ends and no thermal fluctuations.

The complete elliptic integrals are written in bold and take the modulus $k$, with $0<k\le1$:

$$\mathbf K(k)=\int_0^{\pi/2}\frac{d\theta}{\sqrt{1-k^2\sin^2\theta}},\qquad \mathbf E(k)=\int_0^{\pi/2}\sqrt{1-k^2\sin^2\theta}\;d\theta .$$

The plain $K$ is the stiffness.

## Step 1: complete the square

For a constant $C\ge0$ define

$$p(\phi)=\sqrt{\frac{2[C+U(\phi)]}{K}},\qquad\text{so that}\qquad U=\tfrac12Kp^2-C .$$

Inserting this $U$ into $f$ and collecting terms gives

$$f=\tfrac12Kq_0^2-C+\tfrac12K(\phi'-p)^2+K(p-q_0)\phi'. \tag{1}$$

The square is non-negative. The last term integrates to a function of the end values of $\phi$:

$$\int_0^L K(p-q_0)\phi'\,dx=\int_{\phi(0)}^{\phi(L)}K(p-q_0)\,d\phi .$$

Since $p$ has period $2\pi/n$, each advance of $\phi$ by $2\pi/n$ contributes

$$\sigma(C)=J(C)-\frac{2\pi Kq_0}{n},\qquad J(C)=\int_0^{2\pi/n}Kp\,d\phi. \tag{2}$$

## Step 2: evaluate $J$

Use $U/V=2\sin^2(n\phi/2)$ and substitute $n\phi=\pi+2\theta$. Then $\sin^2(n\phi/2)=\cos^2\theta$, and

$$C+U=2\,\frac{V}{k^2}\,(1-k^2\sin^2\theta),\qquad k^2=\frac{V}{V+C/2}.$$

Hence

$$C=2\left(\frac{1}{k^2}-1\right)V,\qquad p=\frac2k\sqrt{\frac VK}\,\sqrt{1-k^2\sin^2\theta}. \tag{3}$$

With $d\phi=(2/n)\,d\theta$ and $\theta$ running from $-\pi/2$ to $\pi/2$,

$$J=\frac{8\sqrt{KV}}{n}\,\frac{\mathbf E(k)}{k}. \tag{4}$$

As $C$ rises from 0 to infinity, $k$ falls from 1 to 0. Both $\mathbf E(k)$ and $1/k$ increase as $k$ falls, so $\mathbf E/k$ rises continuously from $\mathbf E(1)=1$ to infinity.

## Step 3: the lattice minimises the energy below threshold

Choose $C$ so that $\sigma(C)=0$. By (2) and (4) this means

$$\boxed{\frac{\mathbf E(k)}{k}=\frac{\pi q_0}{4}\sqrt{\frac KV}} \tag{5}$$

Because $\mathbf E/k$ takes each value from 1 upwards once, (5) has one solution if its right side is at least 1, and none otherwise.

When it has a solution, the integral of $K(p-q_0)$ over each full period of the potential vanishes. The end term is therefore bounded for all end values, and its share of the mean energy vanishes as $L\to\infty$. Equation (1) then gives, for every admissible $\phi(x)$,

$$\bar f\ge\tfrac12Kq_0^2-C .$$

The bound is reached by $\phi'=p(\phi)$, which makes the square vanish. This solution is thus a global minimum. It lies below the uniform state $\phi=0$, whose energy density is $\tfrac12Kq_0^2$, by the amount $C$ given in (3).

## Step 4: profile and spacing

In terms of $\theta$, with $\theta'=n\phi'/2$, the equation $\phi'=p$ and (3) give

$$\theta'=\frac{1}{k\xi}\sqrt{1-k^2\sin^2\theta},\qquad \xi=\frac1n\sqrt{\frac KV}.$$

Separating variables, with $\theta=0$ at $x=0$, gives $x/(k\xi)=\int_0^\theta d\vartheta/\sqrt{1-k^2\sin^2\vartheta}$. The inverse of this integral is the Jacobi amplitude, so

$$\boxed{\phi(x)=\frac{\pi}{n}+\frac2n\,\mathrm{am}\!\left(\frac{x}{k\xi},k\right)} \tag{6}$$

The slope is largest at the potential maxima, $\theta=0$, and smallest at the minima, $\theta=\pm\pi/2$. The ratio of smallest to largest slope is $k'=\sqrt{1-k^2}$. For $k$ near 1 the angle therefore stays close to one minimum over long stretches and passes to the next in a narrow wall, the soliton.

The spacing $\ell$ is the distance over which $\phi$ advances by $2\pi/n$, that is, $\theta$ advances by $\pi$:

$$\boxed{\ell=2k\,\mathbf K(k)\,\xi} \tag{7}$$

A full turn of $2\pi$ takes the length $n\ell$. Equation (5) gives $\xi=4\mathbf E/(\pi nq_0k)$, and with this

$$\ell=\frac{8\,\mathbf K(k)\,\mathbf E(k)}{\pi nq_0}. \tag{8}$$

For $k\to0$ both integrals tend to $\pi/2$, and $\ell\to2\pi/(nq_0)$, the value for uniform rotation.

## Step 5: lock-in

The right side of (5) falls as $V$ grows and reaches 1 at

$$\boxed{V_c=\frac{\pi^2}{16}Kq_0^2} \tag{9}$$

For $V\ge V_c$ set $C=0$ in (1). Then $k=1$ and

$$\sigma(0)=\frac{8\sqrt{KV}-2\pi Kq_0}{n}\ge0 .$$

Two cases cover all configurations:

- **Net forward rotation or none.** The end term in (1) is $\sigma(0)$ times the number of complete advances, plus a bounded remainder. In the limit of large $L$ it cannot lower $\bar f$ below $\tfrac12Kq_0^2$.
- **Net backward rotation.** Replace $p$ by $-p$ in (1), which leaves $U$ unchanged. The end term becomes $-\int K(p+q_0)\,d\phi$ from $\phi(0)$ to the smaller $\phi(L)$, which is positive.

So $\bar f\ge\tfrac12Kq_0^2$ in the limit, and the uniform state $\phi=0$ reaches this bound. The cycloid is unwound.

The quantity $\sigma(0)$ is the energy per area of one isolated soliton relative to the uniform state. Its profile solves $\phi'=p$ at $C=0$ and is $\phi=(4/n)\arctan e^{x/\xi}$. Lock-in is the point where this energy changes sign. The integer $n$ divides both terms of $\sigma(0)$ and drops out of $V_c$.

## Step 6: divergence of the spacing

Let $\delta=1-V/V_c$ be small and positive. Equations (5) and (9) give $\mathbf E/k=(1-\delta)^{-1/2}$. With $\Lambda=\ln(4/k')$, the standard expansions for $k'\to0$ are

$$\mathbf K=\Lambda+\dots,\qquad \mathbf E=1+\tfrac12k'^2\left(\Lambda-\tfrac12\right)+\dots,\qquad \frac1k=1+\tfrac12k'^2+\dots$$

Multiplying the last two and comparing with $(1-\delta)^{-1/2}=1+\tfrac12\delta+\dots$ yields

$$\delta\simeq k'^2\left(\Lambda+\tfrac12\right). \tag{10}$$

Since $k'=4e^{-\Lambda}$, the logarithm of (10) is

$$2\Lambda\simeq\ln\frac{16}{\delta}+\ln\left(\Lambda+\tfrac12\right).$$

The last term divided by $\Lambda$ tends to zero, so $2\Lambda/\ln(1/\delta)\to1$. In (7), $k\to1$ and $\xi\to\xi_c=4/(\pi nq_0)$. To leading order

$$\boxed{\ell\simeq\xi_c\ln\frac1\delta} \tag{11}$$

Suppose that temperature drives the transition at constant $K$ and $q_0$, and that $V(T)$ passes through $V_c$ at $T_L$ with a finite negative slope. Then $\delta$ is proportional to $T-T_L$ to first order. On approach from above, the spacing diverges as $\ln[1/(T-T_L)]$, with $T-T_L$ measured in any fixed unit. The soliton density $1/\ell$ goes continuously to zero.

## Illustration: unwinding a model BiFeO$_3$ cycloid

Model the cycloid by an antiferromagnetic unit vector $\mathbf l$ that turns in a fixed plane. A uniform field $H$ lies in this plane, and $B=\mu_0H$. The angle $\phi$ is measured from the in-plane direction perpendicular to $H$, which is also taken as the easy axis, with anisotropy energy $K_a\sin^2\phi$.

The field component along $\mathbf l$ is $H\sin\phi$ and that across it is $H\cos\phi$. With susceptibilities $\chi_\parallel$ and $\chi_\perp$, and $\Delta\chi=\chi_\perp-\chi_\parallel>0$, the field energy is

$$-\tfrac12\mu_0H^2\left(\chi_\perp\cos^2\phi+\chi_\parallel\sin^2\phi\right)=-\tfrac12\mu_0\chi_\perp H^2+\tfrac12\mu_0\Delta\chi H^2\sin^2\phi .$$

The first term on the right does not depend on $\phi$. Since $\sin^2\phi=\tfrac12(1-\cos2\phi)$, both contributions have $n=2$ and add up to

$$V=\frac{K_a}{2}+\frac{\Delta\chi\,B^2}{4\mu_0}. \tag{12}$$

All material parameters here are assumed:

- period of uniform rotation $2\pi/q_0$: 60 nm
- stiffness $K$: 6 × 10⁻¹² J/m
- anisotropy constant $K_a$: 10⁴ J/m³
- susceptibility difference $\Delta\chi$ (SI): 5 × 10⁻⁴

Equation (9) gives $V_c$ = 4.06 × 10⁴ J/m³. Anisotropy alone would unwind this model cycloid at $K_a/2=V_c$, that is, at $K_a$ = 8.12 × 10⁴ J/m³. The assumed $K_a$ is smaller, so a field is needed. Setting $V=V_c$ in (12),

$$B_c=\sqrt{\frac{4\mu_0\,(V_c-K_a/2)}{\Delta\chi}},$$

which is 18.9 T. Below this field, solve (5) for $k$ and insert it into (7):

| $B$ (T) | $V/V_c$ | $k$ | $\ell$ (nm) | full turn $n\ell$ (nm) |
|---|---|---|---|---|
| 0 | 0.1232 | 0.51303 | 30.1 | 60.2 |
| 15 | 0.6746 | 0.93002 | 33.6 | 67.1 |
| 18 | 0.9173 | 0.98845 | 41.2 | 82.5 |
| 18.9 | 0.9987 | 0.99989 | 68.0 | 136 |

The spacing grows more between the last two fields than between the first two, as the logarithm in (11) concentrates the growth near the threshold. The length that sets the scale of this growth is $\xi_c$ = 6.08 nm. At and above $B_c$ the model's ground state is uniform, with $\mathbf l$ along the easy axis and perpendicular to the field.